# Causality and decay fix the sign of the refractive index: test program

```python
# Result under test: for a passive medium (time factor exp(-i w t), Im eps > 0,
# Im mu > 0) the wave sent into a half-space has the index n = sqrt(eps)*sqrt(mu)
# with principal roots, i.e. the root of n^2 = eps*mu with Im n > 0.
# Its real part is negative when Re eps and Re mu are both negative.
# Symbols: w angular frequency, c speed of light, k0 = w/c, kappa = Im n,
# r amplitude reflection, R reflectance, T transmittance, d slab thickness.
# Hartree atomic units with Gaussian fields: D = eps E, B = mu H.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm

c = 1.0 / sc.fine_structure
bohr_um = sc.physical_constants["Bohr radius"][0] * 1e6
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]

# Model medium: one electric and one magnetic Lorentz resonance
w_e, p_e, w_m, p_m, gamma = 0.010, 0.020, 0.012, 0.012, 0.0004
w = 0.015
k0 = w / c


def eps_of(x):
    return 1 + p_e**2 / (w_e**2 - x**2 - 1j * gamma * x)


def mu_of(x):
    return 1 + p_m**2 / (w_m**2 - x**2 - 1j * gamma * x)


def index(eps, mu):
    return np.sqrt(eps) * np.sqrt(mu)


def decaying_root(eps, mu):
    root = np.sqrt(eps * mu)
    return np.where(root.imag > 0, root, -root)


eps, mu = eps_of(w), mu_of(w)
n = index(eps, mu)
assert eps.real < 0 and mu.real < 0 and n.real < 0 and n.imag > 0
third = abs(n.real) + 1j * n.imag
assert abs(third**2 - eps * mu) > 0.1
assert abs(third**2 - np.conj(eps * mu)) < 1e-12

# Random passive pairs: product rule, sign criterion, outward energy flux
rng = np.random.default_rng(4)
a, b = rng.uniform(0.001, np.pi - 0.001, (2, 20000))
size_e, size_m = rng.uniform(0.1, 5, (2, 20000))
e_r, m_r = size_e * np.exp(1j * a), size_m * np.exp(1j * b)
n_r = decaying_root(e_r, m_r)
assert np.allclose(n_r, index(e_r, m_r), atol=1e-10)
criterion = e_r.real / abs(e_r) + m_r.real / abs(m_r)
clear = abs(criterion) > 1e-9   # leave out ties at rounding level
assert np.all((n_r.real < 0)[clear] == (criterion < 0)[clear])
assert np.all((n_r / m_r).real > 0)
both = (e_r.real < 0) & (m_r.real < 0)
assert np.all(n_r.real[both] < 0)
only_one = np.mean((n_r.real < 0) & ~both)
assert only_one > 0

# Zeros and poles of eps and mu lie in the lower half of the frequency plane
singular = np.concatenate([np.roots([1, 1j * gamma, -s]) for s in
                           (w_e**2, w_e**2 + p_e**2, w_m**2, w_m**2 + p_m**2)])
assert np.all(singular.imag < 0)

# Causality, first way: follow the root continuously from n = 1 at high frequency
path = np.geomspace(1.0, w, 20001)
n_follow = 1.0 + 0j
for square in eps_of(path) * mu_of(path):
    root = np.sqrt(square)
    n_follow = root if abs(root - n_follow) < abs(root + n_follow) else -root
assert abs(n_follow - n) < 1e-10


# Causality, second way: Kramers-Kronig integral over the positive kappa alone
def kappa(x):
    return abs(np.sqrt(eps_of(x) * mu_of(x)).imag)


def kk_part(x):
    return x * kappa(x) / (x + w)


kk = quad(kk_part, 0.0135, 0.0165, weight="cauchy", wvar=w, limit=400)[0]
for lo, hi in ((0, 0.009), (0.009, 0.0135), (0.0165, 0.025),
               (0.025, 0.1), (0.1, 1.0), (1.0, 10.0)):
    kk += quad(lambda x: kk_part(x) / (x - w), lo, hi, limit=400)[0]
n_kk = 1 + 2 / np.pi * kk
assert abs(n_kk - n.real) < 1e-5

# Slabs from Maxwell's equations for (E, H), with no square root taken
maxwell = np.array([[0, mu], [eps, 0]])


def field_before_exit(distance):
    return expm(-1j * k0 * distance * maxwell) @ np.array([1, 1])


def slab_direct(d):
    e_in, h_in = field_before_exit(d)
    return (e_in - h_in) / (e_in + h_in), 2 / (e_in + h_in)


def surface_r(index_value):
    return (mu - index_value) / (mu + index_value)


def slab_formula(index_value, d):
    r = surface_r(index_value)
    q = np.exp(2j * index_value * k0 * d)
    t = (1 - r**2) * np.exp(1j * index_value * k0 * d) / (1 - r**2 * q)
    return r * (1 - q) / (1 - r**2 * q), t


thicknesses = (1e4, 3e4, 1e5, 1e6)
slabs = [slab_direct(d) for d in thicknesses]
for d, direct in zip(thicknesses[:3], slabs[:3]):
    for sign in (1, -1):
        assert np.allclose(slab_formula(sign * n, d), direct, atol=1e-9)
    assert abs(direct[0])**2 + abs(direct[1])**2 < 1
assert abs(slabs[-1][0] - surface_r(n)) < 1e-8
R_right, R_wrong = abs(surface_r(n))**2, abs(surface_r(-n))**2
R_nonmag = abs((1 - n) / (1 + n))**2
assert R_right < 1 < R_wrong and abs(R_right * R_wrong - 1) < 1e-10

# Index read from the field inside the thickest slab
step = 3000.0
front, inside = field_before_exit(1e6), field_before_exit(1e6 - step)
n_field = np.log(inside[0] / front[0]) / (1j * k0 * step)
flux_ratio = (front[1] / front[0]).real
assert abs(n_field - n) < 1e-8
assert flux_ratio > 0 and abs(flux_ratio - (n / mu).real) < 1e-8

# Frequency intervals
scan = np.linspace(0.002, 0.04, 38001)
n_scan = decaying_root(eps_of(scan), mu_of(scan))
neg = n_scan.real < 0
both_neg = (eps_of(scan).real < 0) & (mu_of(scan).real < 0)
assert np.all(neg[both_neg]) and neg.sum() > both_neg.sum()
assert np.count_nonzero(np.diff(neg.astype(int))) == 2
neg_w, both_w = scan[neg], scan[both_neg]
w_extra = 0.0175
n_extra = index(eps_of(w_extra), mu_of(w_extra))
assert mu_of(w_extra).real > 0 and n_extra.real < 0

# Lossless medium eps = mu = 1 - wp^2/w^2, driven from zero field in time
wp2 = 2.5 * w**2
n_free = 1 - wp2 / w**2
h = 1e-5 * w
group_index = ((w + h) - wp2 / (w + h) - (w - h) + wp2 / (w - h)) / (2 * h)
per, periods, ramp, window = 160, 60, 20, 5
dt = 2 * np.pi / w / per
dz = 0.05 / k0
cells, keep = 5000, 2600
E, J, K = np.zeros(cells), np.zeros(cells), np.zeros(cells - 1)
H = np.zeros(cells - 1)
amp_E, amp_H = np.zeros(keep, complex), np.zeros(keep, complex)
total = per * periods
for i in range(total):
    J += dt * wp2 * E
    H -= dt * (c / dz * (E[1:] - E[:-1]) + K)
    E[1:-1] -= dt * (c / dz * (H[1:] - H[:-1]) + J[1:-1])
    K += dt * wp2 * H
    t = (i + 1) * dt
    rise = min(t / (ramp * per * dt), 1.0)
    E[0] = np.sin(np.pi * rise / 2)**2 * np.sin(w * t)
    if i >= total - window * per:
        amp_E += E[:keep] * np.exp(1j * w * t)
        amp_H += H[:keep] * np.exp(1j * w * (t - dt / 2))
amp_E *= 2 / (window * per)
amp_H *= 2 / (window * per)
z = np.arange(keep) * dz
near = slice(20, 200)
n_time = np.polyfit(k0 * z[near], np.unwrap(np.angle(amp_E[near])), 1)[0]
flux_time = np.mean((amp_H[near] / amp_E[near]).real)
half = np.nonzero(abs(amp_E) > 0.5)[0].max()
travel = (periods - window / 2 - ramp / 2) * per * dt
ng_time = c * travel / z[half]
# grid dispersion, the half-cell offset between E and H (in flux_time) and the
# finite switching and averaging times limit the agreement
assert abs(n_time - n_free) < 5e-3
assert abs(flux_time - 1) < 5e-3
assert abs(ng_time / group_index - 1) < 0.02


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def cx(value):
    return f"{value.real:.4f} {value.imag:+.4f}i"


show("speed of light c", f"{c:.3f}", "a.u.")
show("electric resonance, strength", f"{w_e}, {p_e}", "hartree/hbar")
show("magnetic resonance, strength", f"{w_m}, {p_m}", "hartree/hbar")
show("damping of both", gamma, "hartree/hbar")
show("working frequency", w, "hartree/hbar")
show("photon energy", f"{w * hartree_ev:.4f}", "eV")
show("vacuum wave number k0", f"{k0:.4e}", "1/bohr")
show("eps", cx(eps))
show("mu", cx(mu))
show("eps*mu", cx(eps * mu))
show("phases of eps and mu",
     f"{np.degrees(np.angle(eps)):.2f}, {np.degrees(np.angle(mu)):.2f}", "deg")
show("phase of n", f"{np.degrees(np.angle(n)):.2f}", "deg")
show("n, decaying root", cx(n))
show("other root", cx(-n))
show("third candidate |Re n| + i Im n", cx(third))
show("square of third candidate", cx(third**2))
show("n followed from high frequency", cx(n_follow))
show("Re n from Kramers-Kronig", f"{n_kk:.4f}")
show("n from field in thick slab", cx(n_field))
show("n/mu", cx(n / mu))
depth = 1 / (2 * k0 * n.imag)
show("intensity decay length", f"{depth:.0f}", "bohr")
show("intensity decay length", f"{depth * bohr_um:.3f}", "micrometre")
show("half-space r, decaying root", cx(surface_r(n)))
show("half-space R, decaying root", f"{R_right:.4f}")
show("half-space R, other root", f"{R_wrong:.3f}")
show("R from nonmagnetic formula", f"{R_nonmag:.3f}")
for d, (r_s, t_s) in zip(thicknesses, slabs):
    show(f"slab d = {d:.0f} bohr, R and T",
         f"{abs(r_s)**2:.4f}, {abs(t_s)**2:.3e}")
show("both real parts negative, from/to",
     f"{both_w[0]:.5f}, {both_w[-1]:.5f}", "hartree/hbar")
show("Re n negative, from/to",
     f"{neg_w[0]:.5f}, {neg_w[-1]:.5f}", "hartree/hbar")
show("frequency with only eps negative", w_extra, "hartree/hbar")
show("  eps there", cx(eps_of(w_extra)))
show("  mu there", cx(mu_of(w_extra)))
show("  n there", cx(n_extra))
show("lossless medium: wp^2/w^2", f"{wp2 / w**2:.2f}")
show("lossless n, formula", f"{n_free:.4f}")
show("lossless n, time simulation", f"{n_time:.4f}")
show("lossless Re(H/E), time simulation", f"{flux_time:.4f}")
show("group index, formula", f"{group_index:.4f}")
show("group index, time simulation", f"{ng_time:.3f}")
print("no test failed")
```

It prints:

```
speed of light c: 137.036 a.u.
electric resonance, strength: 0.01, 0.02 hartree/hbar
magnetic resonance, strength: 0.012, 0.012 hartree/hbar
damping of both: 0.0004 hartree/hbar
working frequency: 0.015 hartree/hbar
photon energy: 0.4082 eV
vacuum wave number k0: 1.0946e-04 1/bohr
eps: -2.1926 +0.1532i
mu: -0.7681 +0.1310i
eps*mu: 1.6640 -0.4049i
phases of eps and mu: 176.00, 170.32 deg
phase of n: 173.16 deg
n, decaying root: -1.2994 +0.1558i
other root: 1.2994 -0.1558i
third candidate |Re n| + i Im n: 1.2994 +0.1558i
square of third candidate: 1.6640 +0.4049i
n followed from high frequency: -1.2994 +0.1558i
Re n from Kramers-Kronig: -1.2994
n from field in thick slab: -1.2994 +0.1558i
n/mu: 1.6775 +0.0832i
intensity decay length: 29319 bohr
intensity decay length: 1.552 micrometre
half-space r, decaying root: -0.2538 -0.0232i
half-space R, decaying root: 0.0649
half-space R, other root: 15.401
R from nonmagnetic formula: 46.637
slab d = 10000 bohr, R and T: 0.1716, 5.749e-01
slab d = 30000 bohr, R and T: 0.1004, 3.080e-01
slab d = 100000 bohr, R and T: 0.0689, 2.882e-02
slab d = 1000000 bohr, R and T: 0.0649, 1.349e-15
both real parts negative, from/to: 0.01201, 0.01696 hartree/hbar
Re n negative, from/to: 0.01114, 0.01876 hartree/hbar
frequency with only eps negative: 0.0175 hartree/hbar
  eps there: -0.9372 +0.0657i
  mu there: 0.1141 +0.0382i
  n there: -0.0424 +0.3336i
lossless medium: wp^2/w^2: 2.50
lossless n, formula: -1.5000
lossless n, time simulation: -1.5006
lossless Re(H/E), time simulation: 0.9993
group index, formula: 3.5000
group index, time simulation: 3.499
no test failed
```
